# Internal potential drop across a flat polarised nitride dot

**Question**

I am stuck on a short exercise about strained nitride dots. A flat dot has polarisation charge $0.01\ \mathrm{C/m^2}$, relative permittivity 10 and thickness 3 nm. I have to estimate the internal potential drop "without screening".

Three things confuse me. A charged sheet gives a field $\sigma/(2\varepsilon)$, so I don't know whether the 2 belongs in the answer. "Without screening" might mean that I should set the relative permittivity to 1, which changes the result tenfold. And if I do get a voltage $V$, does the optical transition of the dot shift to the red by $eV$? I would also like to know how far to trust the estimate for a dot that is only about 10 nm in radius.

**Answer**

The factor 2 cancels, the permittivity stays at 10, and the redshift is smaller than $eV$. The reasons follow from where the charge sits and what the wording excludes.

**The field and the drop**

Let $z$ run through the dot from one face at $z=0$ to the other at $z=d$. Strain and crystal structure give the dot a polarisation $P_{\rm dot}$ along $z$ at zero electric field, and the barrier material a polarisation $P_{\rm bar}$. Take

$$\sigma=P_{\rm dot}-P_{\rm bar}>0 .$$

The bound charge density is $-dP/dz$. At $z=0$ the polarisation steps up by $\sigma$, which leaves a sheet charge $-\sigma$. At $z=d$ it steps down and leaves $+\sigma$. The given charge is therefore the charge on each face, with opposite signs.

Write $\varepsilon=\varepsilon_0\varepsilon_r$, the same in dot and barrier, and let $F$ be the electric field along $z$. The displacement is

$$D=\varepsilon F+P .$$

The first term contains the polarisation induced by the field, and $P$ is the part present at zero field. "Without screening" is read here as "without free carriers". The induced polarisation belongs to the material and remains, so $\varepsilon_r=10$ stays in the formula.

With no free charge, $dD/dz=0$, and $D$ has the same value in dot and barrier:

$$\varepsilon F_{\rm dot}+P_{\rm dot}=\varepsilon F_{\rm bar}+P_{\rm bar}.$$

Subtracting $P_{\rm dot}$ and $\varepsilon F_{\rm bar}$ and dividing by $\varepsilon$ gives

$$F_{\rm dot}-F_{\rm bar}=-\frac{\sigma}{\varepsilon}. \tag{1}$$

This fixes the difference of the fields. A further condition is needed for the field itself. For an isolated, very wide dot with no applied voltage, the barrier field is zero, so $F_{\rm dot}=-\sigma/\varepsilon$.

The same result follows from your sheet formula. Between the faces, the positive sheet and the negative sheet each give a field $\sigma/(2\varepsilon)$ in the same direction, and the two add to $\sigma/\varepsilon$. Outside they point in opposite directions and cancel.

The potential difference between the faces is

$$V=\phi(d)-\phi(0)=-\int_0^d F_{\rm dot}\,dz=\frac{\sigma d}{\varepsilon_0\varepsilon_r}. \tag{2}$$

With the numbers inserted,

$$|F_{\rm dot}|=\frac{0.01\ \mathrm{C/m^2}}{10\times 8.854\times10^{-12}\ \mathrm{F/m}}
=1.13\times10^{8}\ \mathrm{V/m}=1.13\ \mathrm{MV/cm},$$

$$V=(1.13\times10^{8}\ \mathrm{V/m})(3\times10^{-9}\ \mathrm{m})=0.34\ \mathrm{V}.$$

Setting $\varepsilon_r=1$ would give 3.4 V, because it would also remove the dielectric response of the crystal.

**A dot of finite radius**

Equation (2) needs a radius $R$ much larger than $d$. To see how much larger, replace the faces by two uniformly charged discs and keep the same permittivity everywhere. On the axis of one disc with charge density $\sigma$, at distance $s$ from it, Coulomb's law summed over rings of radius $r$ gives

$$\phi_{\rm disc}(s)=\frac{1}{4\pi\varepsilon}\int_0^R\frac{\sigma\,2\pi r\,dr}{\sqrt{r^2+s^2}}
=\frac{\sigma}{2\varepsilon}\left(\sqrt{R^2+s^2}-s\right).$$

At the centre of the positive face, the positive disc is at $s=0$ and the negative disc at $s=d$:

$$\phi_+=\frac{\sigma}{2\varepsilon}\left[R-\left(\sqrt{R^2+d^2}-d\right)\right].$$

Exchanging the two charges changes the sign, so $\phi_-=-\phi_+$ at the centre of the negative face. The drop on the axis is

$$V_{\rm disc}=\phi_+-\phi_-=\frac{\sigma}{\varepsilon}\left(d+R-\sqrt{R^2+d^2}\right). \tag{3}$$

For $R\gg d$, the root is $R+d^2/(2R)$ to leading order, and

$$V_{\rm disc}\simeq V\left(1-\frac{d}{2R}\right).$$

The slab value is recovered for a wide dot. In the opposite limit $R\ll d$, the root is nearly $d$, and the drop tends to $\sigma R/\varepsilon$. It is then set by the radius and no longer grows with thickness.

For $R=10$ nm the bracket in (3) is $13-\sqrt{109}=2.56$ nm, in place of 3 nm. Hence

$$V_{\rm disc}=0.339\ \mathrm{V}\times\frac{2.56}{3}=0.29\ \mathrm{V}.$$

This is 15 percent below the slab estimate. The result holds on the axis; it does not describe the rim.

**What the surroundings can change**

The condition $F_{\rm bar}=0$ can also fail. Suppose that a wide dot layer lies between barriers of total thickness $L$, and that the outer faces of the barriers are held at equal potential. The total potential difference is then zero:

$$F_{\rm dot}d+F_{\rm bar}L=0,\qquad F_{\rm bar}=-\frac{d}{L}F_{\rm dot}.$$

Putting this into (1) gives

$$F_{\rm dot}\left(1+\frac dL\right)=-\frac{\sigma}{\varepsilon},$$

and therefore

$$V_{\rm fixed}=|F_{\rm dot}|d=V\,\frac{L}{L+d}. \tag{4}$$

For $L=20$ nm, this is $0.339\times20/23=0.29$ V, a loss of 13 percent. Thick barriers bring back (2). The near agreement with the finite-disc value comes from the chosen lengths. The two corrections belong to different geometries, so their factors should not be multiplied to describe a finite dot between contacts.

**Why the redshift is less than $eV$**

The drop is a difference of electrostatic potential between two faces. The redshift would reach $eV$ only if the electron and the hole lay wholly at or beyond opposite faces, with no extra cost in confinement energy. In fact each carrier is spread over part of the dot, where the potential is less favourable, and gathering it near one face costs kinetic energy.

Use a one-dimensional, single-band model with the slab potential. For either carrier, let $x$ be the distance from the face that attracts it, and let $B$ be its band offset. Hole energies are counted into the valence band, so that a bound hole also has a low energy. The potential energy is

$$U(x)=\begin{cases}B,&x<0,\\ eVx/d,&0<x<d,\\ B+eV,&x>d.\end{cases}$$

Let $E$ be the lowest bound level in this potential. A light carrier in a shallow well may have none once the field is on; the argument below assumes that one exists. Measured from the potential energy at mid-dot, it is $E-eV/2$. Both carriers then refer to the same electrostatic potential, and the redshift is the sum of their level lowerings,

$$\Delta=E_{\rm flat}-\left(E-\frac{eV}{2}\right),$$

where $E_{\rm flat}$ is the level at $V=0$.

Two inequalities bound $\Delta$:

- Relative to mid-dot, the field adds an energy that is nowhere below $-eV/2$. It reaches this value at the attractive face and in the barrier beyond it, but is higher elsewhere. The level must therefore fall by less than $eV/2$.
- The added energy is antisymmetric about mid-dot, while the field-free ground state has a symmetric density. Its mean in that state is zero. Used as a trial state, the field-free state shows that the true level cannot rise. It falls, because the old state is not an eigenstate of the tilted well.

Thus $0<\Delta<eV/2$ for each carrier, and the total redshift lies between zero and $eV$.

To find the actual levels, take a mass $m$ that is the same in dot and barrier. Without the field, the ground state is a cosine inside and a decaying exponential outside. Continuity of $\psi$ and $\psi'$ gives

$$k\tan\frac{kd}{2}=\kappa,\qquad k=\frac{\sqrt{2mE_{\rm flat}}}{\hbar},\qquad \kappa=\frac{\sqrt{2m(B-E_{\rm flat})}}{\hbar}.$$

With the field, the equation inside the dot is

$$\psi''=\frac{2m}{\hbar^2}\left(\frac{eV}{d}x-E\right)\psi .$$

Define

$$\ell=\left(\frac{\hbar^2d}{2m\,eV}\right)^{1/3},\qquad \xi=\frac{x-Ed/(eV)}{\ell}.$$

This turns the equation into $d^2\psi/d\xi^2=\xi\psi$, whose solutions are the Airy functions $\mathrm{Ai}(\xi)$ and $\mathrm{Bi}(\xi)$. The solution inside is a combination of both. It must join decaying exponentials at the two faces:

$$\frac{\psi'(0)}{\psi(0)}=\frac{\sqrt{2m(B-E)}}{\hbar},\qquad
\frac{\psi'(d)}{\psi(d)}=-\frac{\sqrt{2m(B+eV-E)}}{\hbar}.$$

These two conditions fix the ratio of the Airy coefficients and the allowed bound energies, of which $E$ is the lowest.

For an example, take an electron mass of 0.2 and a hole mass of 1.8 free-electron masses, with offsets of 0.20 and 0.10 eV. The levels, measured from mid-dot, are:

| Carrier | No field (eV) | With field (eV) | Lowering (eV) |
|---|---:|---:|---:|
| Electron | 0.072 | 0.011 | 0.061 |
| Hole | 0.013 | −0.081 | 0.095 |

The lowerings are rounded from unrounded levels, so the last digit can differ from the difference of the table entries. The redshift in the slab model is $0.061+0.095=0.156$ eV, or about 46 percent of $eV$. Diagonalising the Hamiltonian on a grid and solving the matching conditions give the same levels to within 0.5 meV.

The hole level falls further than the electron level. A larger mass reduces the kinetic cost of gathering near a face, and for very large mass the lowering tends to $eV/2$. The lowering need not grow steadily with mass, however: a light carrier in a shallow well also gains by spreading into the barrier beyond the attractive face, where the potential energy from the field is lowest. The two carriers also have different offsets here, so the comparison does not isolate the effect of mass. At the electron's offset of 0.20 eV, raising the mass from 0.2 to 1.8 changes the lowering only from 0.061 to 0.075 eV; the rest of the way to 0.095 eV comes with the hole's shallower offset.

**Are the carriers still well confined?**

On the attractive side the barrier edge is at $B$. The electron's energy above its attractive face is $0.011+0.169=0.180$ eV, which leaves about 20 meV to that edge. For the hole, $-0.081+0.169=0.088$ eV leaves about 12 meV. Both are below $k_BT=26$ meV at 300 K, so within the slab model thermal escape cannot be neglected.

These escape energies should not be carried over unchanged to a small dot. The slab potential stays constant outside the dot, whereas the potential of two finite, opposite discs decays to zero far away. The distant barrier edge therefore lies higher, relative to mid-dot, than the edge in the slab model. Lateral confinement, which is also left out, raises the levels themselves. The redshift changes too. For a cylindrical dot of 10 nm radius in the potential of the two discs, with the same masses and offsets, it is about 0.11 eV in place of 0.156 eV, and both carriers lie about 0.15 eV below the distant barrier edge, well above $k_BT$.

**How much does one electron-hole pair screen?**

Even a single optically excited pair is free charge, and it opposes the built-in field. Spread the pair evenly over the area $A=\pi R^2$. Let $x$ now start at the electron's attractive face for both particles, and let $N_e(x)$ and $N_h(x)$ be the probabilities of finding the electron and hole to the left of $x$. With edge effects neglected, Gauss's law gives the pair's field as

$$F_{\rm pair}(x)=\frac{e}{\varepsilon A}\left[N_h(x)-N_e(x)\right].$$

The built-in field points towards positive $x$, because the electron is attracted to the positive face. The pair therefore reduces the drop by

$$\delta V=\frac{e}{\varepsilon A}\int_0^d\left[N_e(x)-N_h(x)\right]dx
\le\frac{ed}{\varepsilon\pi R^2}. \tag{5}$$

The bound follows because the difference of two probabilities is at most 1. It would be reached with the charges on opposite faces. For $R=10$ nm, each face carries 19.6 elementary charges, so the bound is $0.339\ \mathrm{V}/19.6=17$ mV. The calculated densities give 13 mV, about 4 percent of $V$. This is a first-order estimate: the densities were not recalculated in the reduced field. It also treats the pair's charge as even, very wide sheets. For evenly charged discs of finite radius, the reduction on the axis would be somewhat smaller. Carriers confined sideways gather near the axis, however, and there the reduction can exceed both 13 mV and the bound of 17 mV. With both carriers confined in a cylindrical dot of 10 nm radius in the potential of the two discs, and their mutual attraction left out, the reduction on the axis is about 40 mV, some 14 percent of the 0.29 V drop. The sheet figures therefore give only the order of magnitude for a real dot.

**Comparison with a real nitride dot**

The numbers are rough values for a dilute InGaN dot in GaN. A GaN dot in AlN has a polarisation charge roughly eight times larger, and (2) then gives a proportionally larger drop at the same thickness and permittivity. Real dots break the assumption of infinite width. In the uniform-disc model this lowers the drop by 15 percent on the axis for the radius used here, and by more towards the rim; the shape and uneven strain of a real dot change the figure further. In a device, contacts and doping can also break the assumption of zero barrier field; the equal-potential example costs 13 percent, while another bias gives another value. For the values of the exercise, the field is about 0.38 of a rough breakdown field of 3 MV/cm. A carrier crossing the dot gains at most 0.34 eV from this drop, far less than a band gap of roughly 3 eV, so the drop alone cannot supply the energy to create another pair. These margins do not carry over to GaN in AlN, where (2) gives a field of about 9 MV/cm and a drop of nearly 3 V across 3 nm. Alloy disorder and the attraction between electron and hole are absent from the level calculation.

For the exercise as set, the answer is $V\simeq0.34$ V. For a dot of 10 nm radius, I would quote about 0.29 V on the axis, and I would not use either voltage directly as the optical redshift. The numerical output below lists the values behind these estimates.

## Values computed for the example and the checks

```
Sheet charge: 0.010 C/m^2
Relative permittivity: 10.0
Dot thickness: 3.0 nm
Vacuum permittivity: 8.8542e-12 F/m
Internal field: 1.129 MV/cm
Potential drop, slab formula: 0.3388 V
Potential drop, Poisson solution: 0.3388 V
Drop if eps_r were 1: 3.388 V
Sheet number density: 6.242e+12 cm^-2
Dot radius: 10.0 nm
On-axis drop for finite disc: 0.2891 V
Loss from finite radius: 14.7 percent
Leading estimate d/(2R): 15.0 percent
Total barrier thickness: 20.0 nm
Drop with equal outer potentials: 0.2946 V
Loss from equal potentials: 13.0 percent
electron mass: 0.20 free-electron masses
electron band offset: 0.200 eV
electron level without field: 0.0724 eV
electron level with field, from mid-dot: 0.0110 eV
electron level lowering: 0.0614 eV
electron escape energy, slab: 19.6 meV
hole mass: 1.80 free-electron masses
hole band offset: 0.100 eV
hole level without field: 0.0134 eV
hole level with field, from mid-dot: -0.0813 eV
hole level lowering: 0.0948 eV
hole escape energy, slab: 11.9 meV
Transition redshift: 0.1562 eV
Redshift divided by eV: 0.461
Temperature: 300 K
Thermal energy kT: 25.9 meV
Elementary charges per face: 19.6
Drop reduction by one pair: 12.95 mV
Upper bound for one pair: 17.28 mV
Rough breakdown field: 3.0 MV/cm
Internal field / breakdown: 0.38
```
